# How vacancy disorder can weaken the temperature dependence of zirconia's thermal conductivity: verification in Python

```python
"""
Result under test: vacancy disorder weakens the temperature dependence of the
lattice conductivity kappa, but Rayleigh disorder alone leaves a classical
exponent n = -dln(kappa)/dln(T) above 1/2. A floor on
the path can lower n further, as can a strong constant scattering rate.
Model: rates A*w^4 (disorder) and B*T*w^2 (umklapp), w = angular frequency,
speed v, site spacing delta, path = max(v*tau, delta), Debye cutoff w_D.
The disorder rate is a long-wave form, and its use up to w_D is an unreliable
extrapolation. In a one-mass lattice with the x1 vacancy concentration, the
exact vacancy rate stays below umklapp at 300 K, so disorder rules no modes.
A = delta^3*Gamma/(4*pi*v^3). For a vacancy, Gamma = concentration*S2 with
S2 = m^2 + alpha^2/3 (m: relative missing mass, alpha: stiffness deficit).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.special import ive, jv
from pyscf.data import elements

kB, hbar = const.k, const.hbar

# ---------- Stiffness deficit of a vacancy in a simple cubic scalar lattice
def static_integrand(t):
    return ive(0, 2*t)**2 * (ive(0, 2*t) - ive(2, 2*t))

g_pair = (quad(static_integrand, 0, 10, epsabs=1e-11)[0]
          + quad(static_integrand, 10, np.inf, epsabs=1e-10)[0])
alpha = 2/(1 - g_pair)


def network_deficit(L):
    """Remove one node of a periodic spring network and solve for stiffness."""
    N = L**3
    index = np.arange(N).reshape(L, L, L)
    lap = np.zeros((N, N))
    rhs = np.zeros(N)
    bonds = []
    for axis in range(3):
        i = index.ravel()
        j = np.roll(index, -1, axis=axis).ravel()
        keep = (i != 0) & (j != 0)
        i, j = i[keep], j[keep]
        strain = 1.0 if axis == 0 else 0.0
        np.add.at(lap, (i, i), 1)
        np.add.at(lap, (j, j), 1)
        np.add.at(lap, (i, j), -1)
        np.add.at(lap, (j, i), -1)
        np.add.at(rhs, i, strain)
        np.add.at(rhs, j, -strain)
        bonds.append((i, j, strain))
    lap += 1/N            # fixes the free uniform displacement
    lap[0, 0] += 1        # fixes the isolated removed node
    phi = np.linalg.solve(lap, rhs)
    energy = sum(np.sum((s + phi[j] - phi[i])**2) for i, j, s in bonds)
    return N*(1 - energy/N)


alpha_network = network_deficit(12)
assert abs(alpha_network/alpha - 1) < 0.005  # finite periodic cell

# ---------- Full scattering matrix: units of mass, spring and spacing are 1
time = np.linspace(0, 3000, 300001)
taper = np.where(time < 1500, 1.0,
                 np.cos(np.pi*(time - 1500)/3000)**2)
J0, J2 = jv(0, 2*time), jv(2, 2*time)


def scattering_ratios(E):
    """Exact rate / Rayleigh rate: removed atom, and mass deficit 0.3."""
    wave = np.exp(1j*(E - 6)*time)*taper
    G0 = -1j*simpson(wave*J0**3, x=time)
    G200 = 1j*simpson(wave*J0**2*J2, x=time)
    # The lattice equation of motion supplies the other two elements.
    G100 = (1 - (E - 6)*G0)/6
    G110 = ((6 - E)*G100 - G0 - G200)/4
    table = {0: G0, 1: G100, 2: G110, 4: G200}
    sites = np.array([[0, 0, 0], [1, 0, 0], [-1, 0, 0], [0, 1, 0],
                      [0, -1, 0], [0, 0, 1], [0, 0, -1]])
    G = np.array([[table[int(np.sum((a-b)**2))] for b in sites]
                  for a in sites])
    W = np.zeros((7, 7))
    for d in range(1, 7):
        bond = np.zeros(7)
        bond[0], bond[d] = -1, 1
        W -= np.outer(bond, bond)
    T = W @ np.linalg.inv(np.eye(7) - G @ W)
    k = np.arccos(1 - E/6)
    plane = np.exp(1j*k*sites.sum(axis=1))
    exact = -np.imag(plane.conj() @ T @ plane)/np.sqrt(E)
    rayleigh = E**2*(1 + alpha**2/3)/(4*np.pi)
    m = 0.3
    t_mass = m*E/(1 - m*E*G0)
    mass_rate = -np.imag(t_mass)/np.sqrt(E)
    return np.array([exact/rayleigh, mass_rate/(m**2*E**2/(4*np.pi))])


ratio_low, ratio_high = scattering_ratios(0.04), scattering_ratios(0.08)
ratio_limit = 2*ratio_low - ratio_high       # removes the term linear in E
assert np.all(abs(ratio_limit - 1) < 0.01)   # remaining terms are O(E^2)

# ---------- Composition and round model parameters
x_Y = 0.15
M_O, M_Y, M_Zr = (elements.MASSES[z] for z in (8, 39, 40))
assert 15.9 < M_O < 16.1 and 88 < M_Y < 90 and 90 < M_Zr < 92
M_mean = ((1-x_Y)*M_Zr + x_Y*M_Y + 2*M_O)/3
c_vac = x_Y/6
# Ionic charges: Zr +4, Y +3, O -2; three sites per formula unit.
assert abs(4*(1-x_Y) + 3*x_Y - 2*(2 - 3*c_vac)) < 1e-12
S2_vac = (M_O/M_mean)**2 + alpha**2/3
Gamma_vac = c_vac*S2_vac
Gamma_Y = x_Y*(1-x_Y)/3*((M_Y-M_Zr)/M_mean)**2

delta, v, T_ref, kappa_ref = 0.22e-9, 4000.0, 300.0, 8.0
w_D = v*(6*np.pi**2)**(1/3)/delta
B = kB*w_D/(2*np.pi**2*v*kappa_ref*T_ref)


def A_of(Gamma):
    return delta**3*Gamma/(4*np.pi*v**3)


n_grid = 200000
w = (np.arange(n_grid) + 0.5)*w_D/n_grid
dw = w_D/n_grid


def spectrum(Gamma, T, floor=True, quantum=True):
    disorder, umklapp = A_of(Gamma)*w**4, B*T*w**2
    free_path = v/(disorder + umklapp)
    path = np.maximum(free_path, delta) if floor else free_path
    y = hbar*w/(kB*T)
    heat = (y/2/np.sinh(y/2))**2 if quantum else 1.0
    density = kB/(2*np.pi**2*v**2)*heat*w**2*path
    share = umklapp/(disorder + umklapp)
    if floor:
        share = np.where(free_path > delta, share, 0.0)
    return density, share, y, disorder > umklapp


def kappa(Gamma, T, **options):
    return np.sum(spectrum(Gamma, T, **options)[0])*dw


def exponent(Gamma, **options):
    return np.log(kappa(Gamma, 300, **options)
                  / kappa(Gamma, 1200, **options))/np.log(4)


def slope_parts(Gamma, T):
    density, share, y, _ = spectrum(Gamma, T)
    total = density.sum()
    return (np.sum(density*share)/total,
            np.sum(density*(y/np.tanh(y/2) - 2))/total)


def mode_and_heat(Gamma, T, **options):
    density, _, _, ruled = spectrum(Gamma, T, **options)
    return (np.sum(w[ruled]**2)/np.sum(w**2),
            np.sum(density[~ruled])/np.sum(density))


# ---------- Closed forms against direct spectral sums
for factor in (1, 10, 100):
    for T in (300.0, 1200.0):
        Gamma = factor*Gamma_vac
        A = A_of(Gamma)
        u = w_D*np.sqrt(A/(B*T))
        closed = kappa_ref*T_ref/T*np.arctan(u)/u
        assert abs(kappa(Gamma, T, floor=False, quantum=False)
                   / closed - 1) < 1e-6
        w0 = np.sqrt((-B*T + np.sqrt((B*T)**2 + 4*A*v/delta))/(2*A))
        w0 = min(w0, w_D)
        closed_floor = (kB/(2*np.pi**2*v*np.sqrt(A*B*T))
                        * np.arctan(w0*np.sqrt(A/(B*T)))
                        + kB*delta*(w_D**3-w0**3)/(6*np.pi**2*v**2))
        assert abs(kappa(Gamma, T, quantum=False)
                   / closed_floor - 1) < 1e-6
        h = 0.01
        options = dict(floor=False, quantum=False)
        numerical = -np.log(kappa(Gamma, T*np.exp(h), **options)
                            / kappa(Gamma, T*np.exp(-h), **options))/(2*h)
        formula = 0.5*(1 + u/((1+u*u)*np.arctan(u)))
        assert abs(numerical - formula) < 1e-4
        numerical = -np.log(kappa(Gamma, T*np.exp(h))
                            / kappa(Gamma, T*np.exp(-h)))/(2*h)
        scattering_part, heat_part = slope_parts(Gamma, T)
        assert abs(numerical - scattering_part + heat_part) < 2e-4

# Strong-disorder limit: few umklapp-ruled modes carry half the heat.
limit_modes, limit_heat = mode_and_heat(1e5*Gamma_vac, 300,
                                        floor=False, quantum=False)
limit_n = exponent(1e5*Gamma_vac, floor=False, quantum=False)
assert 1-limit_modes < 1e-6 and abs(limit_heat-0.5) < 0.002
assert 0.5 < limit_n < 0.502

# ---------- Counterfactual cases
cases = [("no disorder", 0.0), ("Y mass only", Gamma_Y),
         ("vacancies x1", Gamma_vac), ("vacancies x10", 10*Gamma_vac),
         ("vacancies x100", 100*Gamma_vac)]
results = []
for name, Gamma in cases:
    values = [kappa(Gamma, T) for T in (300, 600, 1200)]
    ns = [exponent(Gamma), exponent(Gamma, quantum=False),
          exponent(Gamma, floor=False, quantum=False)]
    results.append((name, values, ns))
full_n = [r[2][0] for r in results]
assert abs(full_n[1] - full_n[0]) < 0.01
assert full_n[0] > full_n[2] > full_n[3] > full_n[4]
assert all(r[2][2] > 0.5 for r in results)
assert results[3][2][1] < 0.5 and results[4][2][1] < 0.5
assert mode_and_heat(Gamma_vac, 1200)[0] < 0.5
assert mode_and_heat(10*Gamma_vac, 1200)[0] > 0.5

# ---------- Printed record
print(f"Y fraction of cations x = {x_Y:.2f}")
print(f"vacancies per lattice site = {c_vac:.4f}")
print(f"vacant fraction of oxygen sites = {x_Y/4:.4f}")
print(f"masses O, Y, Zr = {M_O:.3f}, {M_Y:.3f}, {M_Zr:.3f} u")
print(f"mean site mass, all sites filled = {M_mean:.3f} u")
print(f"static pair response g = {g_pair:.5f}")
print(f"alpha from g = {alpha:.4f}; from network = {alpha_network:.4f}")
print("exact/Rayleigh rate, removed atom and mass defect:")
print(f"  at E=0.04: {ratio_low[0]:.4f}, {ratio_low[1]:.4f}")
print(f"  long-wave limit: {ratio_limit[0]:.4f}, {ratio_limit[1]:.4f}")
print(f"vacancy strength S2 = {S2_vac:.4f}")
print(f"Gamma vacancies = {Gamma_vac:.5f}; Y mass = {Gamma_Y:.3e}")
print(f"Gamma ratio vacancies/Y mass = {Gamma_vac/Gamma_Y:.0f}")
print(f"spacing = {delta*1e9:.2f} nm; speed = {v:.0f} m/s")
print(f"classical pure kappa at {T_ref:.0f} K = {kappa_ref:.1f} W/(m K)")
print(f"Debye frequency = {w_D:.4e} rad/s")
print(f"Debye temperature = {hbar*w_D/kB:.1f} K")
print(f"A for vacancies x1 = {A_of(Gamma_vac):.4e} s^3")
print(f"B = {B:.4e} s/K")
print(f"classical all-floor kappa = {kB*v/delta**2:.3f} W/(m K)")
print("kappa at 300, 600, 1200 K in W/(m K), with floor, quantum heat:")
for name, values, ns in results:
    print(f"  {name}: " + ", ".join(f"{q:.3f}" for q in values))
print("mean n, 300-1200 K: full; classical+floor; classical no floor")
for name, values, ns in results:
    print(f"  {name}: " + "; ".join(f"{q:.3f}" for q in ns))
print("percent, extrapolated Rayleigh rate: disorder-ruled modes; heat in others")
for factor in (1, 10, 100):
    for T in (300, 1200):
        modes, heat_share = mode_and_heat(factor*Gamma_vac, T)
        print(f"  x{factor}, {T} K: {100*modes:.2f}; {100*heat_share:.2f}")
print("local n at 600 K = umklapp part - heat-capacity part:")
for factor in (1, 10, 100):
    a, b = slope_parts(factor*Gamma_vac, 600)
    print(f"  x{factor}: {a-b:.3f} = {a:.3f} - {b:.3f}")
print(f"strong limit, no floor: n = {limit_n:.4f}")
print(f"  heat in umklapp-ruled modes = {100*limit_heat:.2f} percent")
print("checks complete")
```

Printed output:

```
Y fraction of cations x = 0.15
vacancies per lattice site = 0.0250
vacant fraction of oxygen sites = 0.0375
masses O, Y, Zr = 15.999, 88.906, 91.224 u
mean site mass, all sites filled = 40.958 u
static pair response g = 0.20984
alpha from g = 2.5311; from network = 2.5299
exact/Rayleigh rate, removed atom and mass defect:
  at E=0.04: 0.9982, 0.9989
  long-wave limit: 0.9999, 1.0000
vacancy strength S2 = 2.2881
Gamma vacancies = 0.05720; Y mass = 1.361e-04
Gamma ratio vacancies/Y mass = 420
spacing = 0.22 nm; speed = 4000 m/s
classical pure kappa at 300 K = 8.0 W/(m K)
Debye frequency = 7.0869e+13 rad/s
Debye temperature = 541.3 K
A for vacancies x1 = 7.5736e-43 s^3
B = 5.1634e-18 s/K
classical all-floor kappa = 1.141 W/(m K)
kappa at 300, 600, 1200 K in W/(m K), with floor, quantum heat:
  no disorder: 7.341, 3.912, 2.147
  Y mass only: 7.328, 3.908, 2.146
  vacancies x1: 4.873, 3.113, 2.019
  vacancies x10: 2.737, 2.153, 1.707
  vacancies x100: 1.638, 1.526, 1.397
mean n, 300-1200 K: full; classical+floor; classical no floor
  no disorder: 0.887; 0.944; 1.000
  Y mass only: 0.886; 0.943; 0.999
  vacancies x1: 0.636; 0.675; 0.797
  vacancies x10: 0.341; 0.382; 0.604
  vacancies x100: 0.115; 0.179; 0.531
percent, extrapolated Rayleigh rate: disorder-ruled modes; heat in others
  x1, 300 K: 74.01; 79.88
  x1, 1200 K: 0.00; 100.00
  x10, 300 K: 99.18; 46.20
  x10, 1200 K: 93.43; 37.12
  x100, 300 K: 99.97; 24.47
  x100, 1200 K: 99.79; 14.35
local n at 600 K = umklapp part - heat-capacity part:
  x1: 0.665 = 0.703 - 0.039
  x10: 0.351 = 0.394 - 0.043
  x100: 0.126 = 0.184 - 0.058
strong limit, no floor: n = 0.5009
  heat in umklapp-ruled modes = 50.10 percent
checks complete
```
